# Arrhenius slope and crossing barrier of a classical Marcus trap: verification in Python

```python
# Result under test: for a classical, weak-coupling (Marcus) transition rate k
# with temperature-independent coupling and energies, the local Arrhenius slope
#     E_A = -d ln k / d(1/kT)   equals   E_b - kT/2,
# where E_b = (lam + dE)^2 / (4 lam) is the crossing barrier.
# lam: relaxation energy; dE: final minus initial minimum; V: coupling;
# hw: phonon energy; T: temperature in K. All energies are in eV, rates in 1/s.
# Example: electron capture by an oxide trap near a silicon interface,
# with round parameters chosen for illustration.
import numpy as np
from math import factorial
from scipy.constants import k as K_J, e as Q_E, hbar as HBAR_J
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

KB = K_J / Q_E
HBAR = HBAR_J / Q_E
LAM, DE, V, HW = 2.0, -0.4, 1.0e-5, 0.05
T0, T_HOT = 300.0, 400.0
DRIFT = 1.0e-4


def barrier(dE=DE, lam=LAM):
    return (lam + dE)**2 / (4 * lam)


def prefactor(T, lam=LAM):
    return 2 * np.pi * V**2 / HBAR / np.sqrt(4 * np.pi * lam * KB * T)


def marcus(T, dE=DE, lam=LAM):
    return prefactor(T, lam) * np.exp(-barrier(dE, lam) / (KB * T))


def direct_rate(T, dE=DE, lam=LAM):
    """Golden rule from the two curves: thermal weight in a narrow gap window."""
    kT, half = KB * T, 1.0e-4

    def gap(x):
        return lam * (x - 1)**2 + dE - lam * x**2

    def weight(x):
        return np.exp(-lam * x**2 / kT)

    left = brentq(lambda x: gap(x) - half, -5, 5, xtol=1e-14)
    right = brentq(lambda x: gap(x) + half, -5, 5, xtol=1e-14)
    inside = quad(weight, left, right, epsabs=0, epsrel=1e-11)[0]
    total = 2 * quad(weight, 0, 1.5, epsabs=0, epsrel=1e-11)[0]
    return 2 * np.pi * V**2 / HBAR * inside / total / (2 * half)


def slope(rate, T):
    """Arrhenius slope by a central difference in 1/kT."""
    beta = 1 / (KB * T)
    step = 1e-3 * beta
    up = np.log(rate(1 / (KB * (beta + step))))
    down = np.log(rate(1 / (KB * (beta - step))))
    return -(up - down) / (2 * step)


# Rate and slope, computed from the curves, against the derived formulas.
for temp in (200.0, 300.0, 600.0):
    for shift in (0.3, 0.0, -0.4, -2.0):
        direct = direct_rate(temp, shift)
        assert abs(direct / marcus(temp, shift) - 1) < 1e-5
        found = slope(lambda t: direct_rate(t, shift), temp)
        assert abs(found - (barrier(shift) - KB * temp / 2)) < 2e-6

kT = KB * T0
Eb = barrier()
EA = slope(direct_rate, T0)
EA_flat = slope(lambda t: direct_rate(t, -LAM), T0)

# Energy balance: pinned potential at crossing minus thermal mean potential.
x_cross = brentq(lambda x: LAM * (x - 1)**2 + DE - LAM * x**2, -5, 5)
U_cross = LAM * x_cross**2
norm = quad(lambda x: np.exp(-LAM * x**2 / kT), 0, 1.5, epsabs=0)[0]
U_mean = quad(lambda x: LAM * x**2 * np.exp(-LAM * x**2 / kT),
              0, 1.5, epsabs=0)[0] / norm
assert abs(U_cross - Eb) < 1e-10
assert abs(EA - (U_cross - U_mean)) < 2e-6


# Crossing flux with Landau-Zener hops; u is speed over its thermal rms value.
# The barrier is held at E_b: its lowering by the coupling, which is large at
# strong coupling, is left out. A captured system is assumed to lose energy in
# the final well before it can return to the crossing.
def crossing_rate(T, coupling):
    scale = 2 * np.pi * coupling**2 / (HW * np.sqrt(2 * LAM * KB * T))

    def flux(u):
        hop = -np.expm1(-scale / u)
        return u * np.exp(-u**2 / 2) * 2 * hop / (1 + hop)

    mean = quad(flux, 0, 12, epsabs=0, epsrel=1e-9, limit=200)[0]
    return HW / HBAR / (2 * np.pi) * mean * np.exp(-Eb / (KB * T))


V_STRONG = 0.2
EA_weak = slope(lambda t: crossing_rate(t, V), T0)
EA_strong = slope(lambda t: crossing_rate(t, V_STRONG), T0)
assert abs(crossing_rate(T0, V) / direct_rate(T0) - 1) < 1e-3
assert abs(EA_weak - (Eb - kT / 2)) < 0.01 * kT
assert abs(EA_strong - Eb) < 0.02 * kT
hop_mean = prefactor(T0) / (HW / HBAR / np.pi)
assert hop_mean < 1e-3

# Apparent prefactor, two-point slope and extrapolation of a tangent.
k0, k_hot = direct_rate(T0), direct_rate(T_HOT)
b0, b_hot = 1 / kT, 1 / (KB * T_HOT)
pref_ratio = k0 * np.exp(EA * b0) / prefactor(T0)
assert abs(pref_ratio - np.exp(-0.5)) < 1e-4
two_point = np.log(k_hot / k0) / (b0 - b_hot)
assert abs(two_point - (Eb - 0.5 * np.log(T_HOT / T0) / (b0 - b_hot))) < 2e-6
EA_hot = slope(direct_rate, T_HOT)
over = k_hot * np.exp(-EA_hot * (b0 - b_hot)) / k0
ratio_T = T_HOT / T0
assert abs(over - np.exp(0.5 * (ratio_T - 1 - np.log(ratio_T)))) < 1e-4

# Drift of the level with temperature.
EA_drift = slope(lambda t: direct_rate(t, DE + DRIFT * (t - T0)), T0)
dEb_dT = (LAM + DE) / (2 * LAM) * DRIFT
assert abs(EA_drift - (Eb - T0 * dEb_dT - kT / 2)) < 1e-5


# Thermal carriers in a parabolic band: E = s^2 above the band edge.
# Nuclei are classical and the coupling is the same for every band state; a
# coupling that grows with carrier energy can shift the slope much more.
def band_rate(T):
    def occupied(s):
        return s**2 * np.exp(-s**2 / (KB * T))

    top = quad(lambda s: occupied(s) * marcus(T, DE - s**2),
               0, 1.1, epsabs=0, epsrel=1e-10, limit=200)[0]
    bottom = quad(occupied, 0, 1.1, epsabs=0, epsrel=1e-10, limit=200)[0]
    return top / bottom


EA_band = slope(band_rate, T0)
assert abs(EA_band - EA) < 0.25 * kT / 2


# Quantum nuclei: overlaps from diagonalizing the displaced oscillator.
def quantum_rate_function(hw):
    huang_rhys = LAM / hw
    released = round(-DE / hw)
    assert abs(released * hw + DE) < 1e-10
    size, n_top = int(11 / hw) + 50, int(2 / hw)
    levels = np.arange(size, dtype=float)
    off = -np.sqrt(huang_rhys * levels[1:])
    vectors = eigh_tridiagonal(levels, off)[1]
    n = np.arange(n_top + 1)
    overlap2 = vectors[n, n + released]**2
    if hw == HW:
        poisson = (np.exp(-huang_rhys) * huang_rhys**released
                   / factorial(released))
        assert abs(overlap2[0] / poisson - 1) < 1e-6

    def rate(T):
        x = hw / (KB * T)
        population = np.exp(-n * x) * (-np.expm1(-x))
        return 2 * np.pi * V**2 / HBAR / hw * np.sum(population * overlap2)

    return rate


quantum = {hw: quantum_rate_function(hw) for hw in (HW, 0.02, 0.01)}
EA_q = {hw: slope(quantum[hw], T0) for hw in quantum}
lost = {hw: EA - EA_q[hw] for hw in quantum}
assert 3.5 < lost[0.02] / lost[0.01] < 4.5
limit_slope = (4 * EA_q[0.01] - EA_q[0.02]) / 3
assert abs(limit_slope - (Eb - kT / 2)) < 5e-4
speedup = quantum[HW](T0) / k0
assert speedup > 1
assert lost[HW] > kT / 2
EA_600 = slope(direct_rate, 600.0)
lost_600 = EA_600 - slope(quantum[HW], 600.0)
assert 0 < lost_600 < lost[HW]

print(f"relaxation energy: {LAM:.2f} eV")
print(f"energy difference dE: {DE:.2f} eV")
print(f"coupling: {V:.1e} eV")
print(f"phonon energy: {HW:.3f} eV")
print(f"temperature: {T0:.0f} K")
print(f"kT: {kT:.6f} eV")
print(f"correction kT/2: {kT / 2:.6f} eV")
print(f"correction kT/2: {500 * kT:.3f} meV")
print(f"scaled crossing coordinate: {x_cross:.3f}")
print(f"crossing barrier: {Eb:.6f} eV")
print(f"mean initial potential energy: {U_mean:.6f} eV")
print(f"local slope from direct rates: {EA:.6f} eV")
print(f"correction / barrier: {100 * kT / 2 / Eb:.2f} %")
print(f"prefactor at 300 K: {prefactor(T0):.4e} 1/s")
print(f"rate at 300 K: {k0:.4f} 1/s")
print(f"rate at {T_HOT:.0f} K: {k_hot:.3f} 1/s")
print(f"apparent / true prefactor: {pref_ratio:.4f}")
print(f"two-point slope 300-400 K: {two_point:.6f} eV")
print(f"local slope at 400 K: {EA_hot:.6f} eV")
print(f"400 K tangent / classical rate at 300 K: {over:.4f}")
print(f"slope for zero barrier, 300 K: {EA_flat:.6f} eV")
print(f"weak-coupling flux slope: {EA_weak:.6f} eV")
print(f"strong test coupling: {V_STRONG:.2f} eV")
print(f"strong-coupling flux slope, barrier held at E_b: {EA_strong:.6f} eV")
print(f"mean hop chance per crossing: {hop_mean:.2e}")
print(f"trial level drift: {1000 * DRIFT:.2f} meV/K")
print(f"classical slope with level drift: {EA_drift:.6f} eV")
print(f"classical slope change from drift: {EA_drift - EA:.6f} eV")
print(f"classical slope with band carriers, constant coupling: {EA_band:.6f} eV")
print(f"classical slope change from band, constant coupling: {EA_band - EA:.6f} eV")
for hw in quantum:
    print(f"quantum slope, phonon {hw:.2f} eV: {EA_q[hw]:.5f} eV")
    print(f"  below classical slope by: {lost[hw]:.5f} eV")
print(f"slope extrapolated to zero phonon: {limit_slope:.5f} eV")
print(f"quantum / classical rate, 300 K: {speedup:.3f}")
print(f"classical slope at 600 K: {EA_600:.5f} eV")
print(f"tunnelling slope loss at 600 K: {lost_600:.5f} eV")
print("every check passed")
```

It prints:

```
relaxation energy: 2.00 eV
energy difference dE: -0.40 eV
coupling: 1.0e-05 eV
phonon energy: 0.050 eV
temperature: 300 K
kT: 0.025852 eV
correction kT/2: 0.012926 eV
correction kT/2: 12.926 meV
scaled crossing coordinate: 0.400
crossing barrier: 0.320000 eV
mean initial potential energy: 0.012926 eV
local slope from direct rates: 0.307074 eV
correction / barrier: 4.04 %
prefactor at 300 K: 1.1843e+06 1/s
rate at 300 K: 4.9852 1/s
rate at 400 K: 95.314 1/s
apparent / true prefactor: 0.6065
two-point slope 300-400 K: 0.305126 eV
local slope at 400 K: 0.302765 eV
400 K tangent / classical rate at 300 K: 1.0231
slope for zero barrier, 300 K: -0.012926 eV
weak-coupling flux slope: 0.307074 eV
strong test coupling: 0.20 eV
strong-coupling flux slope, barrier held at E_b: 0.319988 eV
mean hop chance per crossing: 4.90e-08
trial level drift: 0.10 meV/K
classical slope with level drift: 0.295074 eV
classical slope change from drift: -0.012000 eV
classical slope with band carriers, constant coupling: 0.306285 eV
classical slope change from band, constant coupling: -0.000789 eV
quantum slope, phonon 0.05 eV: 0.21290 eV
  below classical slope by: 0.09417 eV
quantum slope, phonon 0.02 eV: 0.28974 eV
  below classical slope by: 0.01733 eV
quantum slope, phonon 0.01 eV: 0.30265 eV
  below classical slope by: 0.00442 eV
slope extrapolated to zero phonon: 0.30695 eV
quantum / classical rate, 300 K: 3.752
classical slope at 600 K: 0.29415 eV
tunnelling slope loss at 600 K: 0.02758 eV
every check passed
```
